# Circular phonons at the corners of a honeycomb lattice with unequal masses: test program

```python
"""
Result under test: in a flat honeycomb lattice of central springs with unequal
sublattice masses, the four in-plane phonons at the zone corner K are
nondegenerate and every moving atom runs on a circle; at -K each circle is run
in the opposite sense at the same frequency.

Symbols (Rydberg atomic units: hbar = 1, mass unit 2 m_e, energy Ry, length a0)
  mass_a, mass_b : masses on sublattices A and B
  k_near, k_second : spring constants, nearest and second neighbours
  bond : nearest-neighbour distance
  alpha = 3 k_near/2 + 9 k_second/2,  beta = 3 k_near/2
  c_plus, c_minus = (1, +i)/sqrt2, (1, -i)/sqrt2 : counterclockwise, clockwise
  ell : angular momentum about the rest sites per quantum, in hbar
Polarisation vectors have the order (A_x, A_y, B_x, B_y).
"""
import numpy as np
from scipy import constants as const

mass_a, mass_b = 20000.0, 10000.0
k_near, k_second, bond = 0.4, 0.05, 3.0

angles = 2 * np.pi * np.arange(3) / 3
unit = np.column_stack([np.cos(angles), np.sin(angles)])
delta = bond * unit
second = np.array([delta[0] - delta[1], delta[1] - delta[2],
                   delta[2] - delta[0]])
K = np.array([0.0, 4 * np.pi / (3 * np.sqrt(3) * bond)])
c_plus = np.array([1, 1j]) / np.sqrt(2)
c_minus = c_plus.conj()


def rotation(angle):
    c, s = np.cos(angle), np.sin(angle)
    return np.array([[c, -s], [s, c]])


def bloch_matrix(q, masses, near, sec_a, sec_b):
    """Dynamical matrix from force-constant tensors of the bonds."""
    phase = np.exp(1j * second @ q)
    blocks = []
    for tensors in (sec_a, sec_b):
        block = near.sum(axis=0).astype(complex)
        for t, p in zip(tensors, phase):
            block += t * (1 - p) + t.T * (1 - np.conj(p))
        blocks.append(block)
    ab = -np.einsum('j,jxy->xy', np.exp(1j * delta @ q), near)
    full = np.block([[blocks[0], ab], [ab.conj().T, blocks[1]]])
    w = 1 / np.sqrt(np.repeat(masses, 2))
    return full * np.outer(w, w)


def spring_matrix(q, ma=mass_a, mb=mass_b, k=k_near, g=k_second):
    near = k * np.einsum('jx,jy->jxy', unit, unit)
    m = second / np.linalg.norm(second, axis=1)[:, None]
    sec = g * np.einsum('jx,jy->jxy', m, m)
    return bloch_matrix(q, [ma, mb], near, sec, sec)


def circular_weights(e):
    """Weights [sublattice, (counterclockwise, clockwise)]."""
    pair = np.asarray(e).reshape(2, 2)
    return np.column_stack([abs(pair @ c_plus.conj())**2,
                            abs(pair @ c_minus.conj())**2])


def ell_of(e):
    w = circular_weights(e)
    return float(np.sum(w[:, 0] - w[:, 1]))


def impurity(e):
    """Zero only if each sublattice moves on circles or rests."""
    w = circular_weights(e)
    return float(np.sqrt(w[:, 0] * w[:, 1]).max())


def corner_formula(ma, mb, k, g):
    """Derived squared frequencies, vectors and ell at K, in rising order."""
    alpha, beta = 1.5 * k + 4.5 * g, 1.5 * k
    a, b, c = alpha / ma, alpha / mb, beta / np.sqrt(ma * mb)
    root = np.sqrt((a - b)**2 / 4 + c**2)
    zero = np.zeros(2)
    modes = [(a, np.concatenate([c_plus, zero]), 1.0),
             (b, np.concatenate([zero, c_minus]), -1.0)]
    for sign in (-1, 1):
        lam = (a + b) / 2 + sign * root
        x, y = np.array([c, a - lam]) / np.hypot(c, a - lam)
        modes.append((lam, np.concatenate([x * c_minus, y * c_plus]),
                      sign * (b - a) / (2 * root)))
    modes.sort(key=lambda item: item[0])
    return (np.array([m[0] for m in modes]), [m[1] for m in modes],
            np.array([m[2] for m in modes]))


# ---------- periodic 3 x 3 cell with true (nonlinear) spring lengths ----------
size = 3
n_cells = size * size


def site(m, n, sub):
    return 2 * (size * (m % size) + n % size) + sub


position = np.zeros((2 * n_cells, 2))
links = []
for m in range(size):
    for n in range(size):
        origin = m * second[0] + n * second[1]
        position[site(m, n, 0)] = origin
        position[site(m, n, 1)] = origin + delta[0]
        for j, (dm, dn) in enumerate([(0, 0), (-1, 0), (-1, -1)]):
            links.append((site(m, n, 0), site(m + dm, n + dn, 1),
                          delta[j], k_near))
        for sub in (0, 1):
            for j, (dm, dn) in enumerate([(1, 0), (0, 1), (-1, -1)]):
                links.append((site(m, n, sub), site(m + dm, n + dn, sub),
                              second[j], k_second))
incidence = np.zeros((len(links), 2 * n_cells))
for row, (i, j, _, _) in enumerate(links):
    incidence[row, i] -= 1
    incidence[row, j] += 1
rest_vec = np.array([item[2] for item in links])
rest_len = np.linalg.norm(rest_vec, axis=1)
stiffness = np.array([item[3] for item in links])
site_mass = np.tile([mass_a, mass_b], n_cells)


def energy_and_force(u):
    vec = rest_vec + incidence @ u
    length = np.sqrt((vec**2).sum(axis=1))
    stretch = length - rest_len
    pull = (stiffness * stretch / length)[:, None] * vec
    return 0.5 * np.sum(stiffness * stretch**2), -incidence.T @ pull


dim = 4 * n_cells
hessian = np.zeros((dim, dim))
h = 1e-4
for i in range(dim):
    du = np.zeros(dim)
    du[i] = h
    du = du.reshape(-1, 2)
    hessian[:, i] = -(energy_and_force(du)[1]
                      - energy_and_force(-du)[1]).ravel() / (2 * h)
weight = 1 / np.sqrt(np.repeat(site_mass, 2))
mass_hessian = hessian * np.outer(weight, weight)


def projected_hessian(q):
    basis = np.zeros((dim, 4), complex)
    for s in range(2 * n_cells):
        for x in range(2):
            basis[2 * s + x, 2 * (s % 2) + x] = np.exp(1j * position[s] @ q)
    basis /= np.sqrt(n_cells)
    return basis.conj().T @ mass_hessian @ basis


omega2, vectors, ell_formula = corner_formula(mass_a, mass_b,
                                              k_near, k_second)
omega = np.sqrt(omega2)
for q, conj in ((K, False), (-K, True)):
    measured = projected_hessian(q)
    assert np.allclose(measured, spring_matrix(q), atol=1e-6 * omega2[-1])
    for lam, e in zip(omega2, vectors):
        e = e.conj() if conj else e
        assert np.linalg.norm(measured @ e - lam * e) < 1e-6 * omega2[-1]
assert np.all(np.diff(omega2) > 0.01 * omega2[-1])

# Formulas against diagonalisation for random masses and springs
rng = np.random.default_rng(7)
for _ in range(60):
    ma = rng.uniform(1, 5)
    mb = ma * rng.uniform(1.1, 4)**rng.choice([-1, 1])
    k, g = rng.uniform(0.2, 2), rng.uniform(0.02, 1)
    lam, vec = np.linalg.eigh(spring_matrix(K, ma, mb, k, g))
    lam_f, _, ell_f = corner_formula(ma, mb, k, g)
    assert np.allclose(lam, lam_f, atol=1e-10)
    assert np.allclose([ell_of(v) for v in vec.T], ell_f, atol=1e-8)
    assert max(impurity(v) for v in vec.T) < 1e-8
    heavy, light = sorted([(1.5 * k + 4.5 * g) / ma,
                           (1.5 * k + 4.5 * g) / mb])
    assert 0 < lam[0] < heavy < light < lam[3]
    assert abs(sum(ell_of(v) for v in vec.T)) < 1e-9

# Without second-neighbour springs the lowest corner mode is floppy
assert abs(np.linalg.eigvalsh(spring_matrix(K, g=0.0))[0]) < 1e-12 * omega2[3]

# Stability over the whole zone
recip = 2 * np.pi * np.linalg.inv(second[:2]).T
lowest = min(np.linalg.eigvalsh(spring_matrix(np.array([i, j]) / 24 @ recip))[0]
             for i in range(24) for j in range(24) if (i, j) != (0, 0))
assert lowest > 0

# Random threefold-symmetric couplings: nondegenerate modes keep the circles
# at K; at a wavevector away from the corners some orbits are not circles
turns = [rotation(a) for a in angles]
off_corner = 0.8 * K + np.array([0.05, 0.0])
for _ in range(20):
    near0 = rng.normal(size=(2, 2))
    near0 = near0 + near0.T
    seeds = [near0, rng.normal(size=(2, 2)), rng.normal(size=(2, 2))]
    tensors = [np.array([r @ s @ r.T for r in turns]) for s in seeds]
    lam, vec = np.linalg.eigh(bloch_matrix(K, [1.0, 2.3], *tensors))
    if np.diff(lam).min() > 1e-4:
        assert max(impurity(v) for v in vec.T) < 1e-8
    _, vec = np.linalg.eigh(bloch_matrix(off_corner, [1.0, 2.3], *tensors))
    assert max(impurity(v) for v in vec.T) > 1e-3

# All six corners: alternate sense around the zone
for step in range(6):
    _, vec = np.linalg.eigh(spring_matrix(rotation(step * np.pi / 3) @ K))
    assert np.allclose([ell_of(v) for v in vec.T],
                       (-1)**step * ell_formula, atol=1e-8)

# Equal masses: middle pair merges, outer modes keep circles but ell = 0
lam, vec = np.linalg.eigh(spring_matrix(K, mb=mass_a))
assert abs(lam[2] - lam[1]) < 1e-12 * lam[3]
for v in (vec[:, 0], vec[:, 3]):
    assert impurity(v) < 1e-8 and abs(ell_of(v)) < 1e-8
lam, vec = np.linalg.eigh(spring_matrix(off_corner, mb=mass_a))
assert np.diff(lam).min() > 1e-4 * lam[3]
assert max(abs(ell_of(v)) for v in vec.T) < 1e-8
_, vec = np.linalg.eigh(spring_matrix(off_corner))
assert max(abs(ell_of(v)) for v in vec.T) > 1e-2

# M point (1.5 K): no net angular momentum even with unequal masses
lam, vec = np.linalg.eigh(spring_matrix(1.5 * K))
assert np.diff(lam).min() > 1e-4 * lam[3]
assert max(abs(ell_of(v)) for v in vec.T) < 1e-8


# ---------- Newtonian motion with the nonlinear springs ----------
def start(e, q, freq, scale):
    """Displacements and velocities; scale 1 is one quantum per cell."""
    amp = np.sqrt(2 / freq) * scale
    wave = (np.tile(e.reshape(2, 2), (n_cells, 1))
            * np.exp(1j * position @ q)[:, None]
            / np.sqrt(site_mass)[:, None])
    return amp * wave.real, amp * (-1j * freq * wave).real


def integrate(u, v, duration, steps=1500):
    dt = duration / steps
    u, v = u.copy(), v.copy()
    _, force = energy_and_force(u)
    path, spin = [u.copy()], []
    for _ in range(steps):
        v += 0.5 * dt * force / site_mass[:, None]
        u += dt * v
        pot, force = energy_and_force(u)
        v += 0.5 * dt * force / site_mass[:, None]
        path.append(u.copy())
        spin.append(np.sum(site_mass * (u[:, 0] * v[:, 1] - u[:, 1] * v[:, 0])))
    total = pot + 0.5 * np.sum(site_mass[:, None] * v**2)
    return np.array(path), np.array(spin), total


small = 1e-3
turns_seen = np.zeros((4, 2, 2))
ell_seen = np.zeros((4, 2))
radius = np.zeros((4, 2))
anharmonic = np.zeros(4)
for i in range(4):
    for valley, q in enumerate((K, -K)):
        e = vectors[i] if valley == 0 else vectors[i].conj()
        path, spin, total = integrate(*start(e, q, omega[i], small),
                                      2 * np.pi / omega[i])
        z = path[:, :, 0] + 1j * path[:, :, 1]
        r = abs(z)
        ell_seen[i, valley] = spin.mean() * omega[i] / total
        for sub in (0, 1):
            rs, zs = r[:, sub::2], z[:, sub::2]
            if rs.max() < 1e-3 * r.max():
                continue
            assert (rs.max() - rs.min()) < 2e-3 * rs.max()
            swept = np.angle(zs[1:] * zs[:-1].conj()).sum(axis=0) / (2 * np.pi)
            assert np.ptp(swept) < 2e-3
            turns_seen[i, valley, sub] = swept.mean()
            if valley == 0:
                radius[i, sub] = rs.mean() / small
        expected = np.sign(np.round(circular_weights(e) @ [1, -1], 9))
        assert np.allclose(turns_seen[i, valley], expected, atol=2e-3)
    assert np.allclose(ell_seen[i], [ell_formula[i], -ell_formula[i]],
                       atol=2e-3)
    weights = circular_weights(vectors[i]).sum(axis=1)
    predicted = np.sqrt(weights / (np.array([mass_a, mass_b]) * omega[i]))
    assert np.allclose(radius[i], predicted, atol=2e-3 * predicted.max())
    for phase in np.linspace(0, 2 * np.pi, 48, endpoint=False):
        u, _ = start(vectors[i] * np.exp(1j * phase), K, omega[i], 1.0)
        quad = 0.5 * u.ravel() @ hessian @ u.ravel()
        anharmonic[i] = max(anharmonic[i],
                            abs(energy_and_force(u)[0] / quad - 1))

# Equal mixture of K and -K: a standing wave with straight-line motion
u0, v0 = start(vectors[3], K, omega[3], small)
path, spin, total = integrate(u0, 0 * v0, 2 * np.pi / omega[3])
sideways = path[:, :, 0] * u0[:, 1] - path[:, :, 1] * u0[:, 0]
assert abs(sideways).max() < 2e-3 * (u0**2).sum(axis=1).max()
assert abs(spin).max() * omega[3] / total < 2e-3

# ---------- printed numbers ----------
ry_ev = const.value('Rydberg constant times hc in eV')
ry_thz = ry_ev * const.e / const.h / 1e12
alpha, beta = 1.5 * k_near + 4.5 * k_second, 1.5 * k_near
print(f"mass A = {mass_a:.0f}, mass B = {mass_b:.0f} (unit 2 m_e)")
print(f"spring k = {k_near} Ry/a0^2, spring g = {k_second} Ry/a0^2")
print(f"bond length d = {bond} a0, |K| = {K[1]:.4f} 1/a0")
print(f"alpha = {alpha:.4f} Ry/a0^2, beta = {beta:.4f} Ry/a0^2")
print(f"alpha/M_A = {alpha/mass_a:.4e} Ry^2")
print(f"alpha/M_B = {alpha/mass_b:.4e} Ry^2")
print(f"coupling beta/sqrt(M_A M_B) = {beta/np.sqrt(mass_a*mass_b):.4e} Ry^2")
names = ["1 (lowest, coupled)", "2 (A only)", "3 (B only)",
         "4 (highest, coupled)"]
for i, name in enumerate(names):
    w = circular_weights(vectors[i]).sum(axis=1)
    print(f"Mode {name}: omega^2 = {omega2[i]:.4e} Ry^2")
    print(f"  energy = {omega[i]:.6f} Ry = {1e3*ry_ev*omega[i]:.2f} meV")
    print(f"  frequency = {ry_thz*omega[i]:.3f} THz")
    print(f"  weight on A = {w[0]:.4f}, on B = {w[1]:.4f}")
    print(f"  radius, one quantum per cell: A {radius[i,0]:.4f} a0,"
          f" B {radius[i,1]:.4f} a0")
    for v, label in enumerate(("+K", "-K")):
        t = np.round(turns_seen[i, v], 3) + 0.0
        print(f"  turns per period at {label}: A {t[0]:+.3f}, B {t[1]:+.3f}")
    print(f"  ell at K: formula {ell_formula[i]:+.4f} hbar,"
          f" from motion {ell_seen[i,0]:+.4f} hbar")
    print(f"  ell at -K from motion = {ell_seen[i,1]:+.4f} hbar")
    print(f"  geometric anharmonic energy, at most {100*anharmonic[i]:.2f} %")
print(f"gap between modes 2 and 3 = {1e3*ry_ev*(omega[2]-omega[1]):.2f} meV")
for shift in (0.05, 0.10, 0.20):
    _, vec = np.linalg.eigh(spring_matrix((1 - shift) * K))
    print(f"ell of branch 3, {shift:.2f}|K| from K to Gamma:"
          f" {ell_of(vec[:, 2]):+.4f} hbar")
print("all tests passed")
```

Output:

```
mass A = 20000, mass B = 10000 (unit 2 m_e)
spring k = 0.4 Ry/a0^2, spring g = 0.05 Ry/a0^2
bond length d = 3.0 a0, |K| = 0.8061 1/a0
alpha = 0.8250 Ry/a0^2, beta = 0.6000 Ry/a0^2
alpha/M_A = 4.1250e-05 Ry^2
alpha/M_B = 8.2500e-05 Ry^2
coupling beta/sqrt(M_A M_B) = 4.2426e-05 Ry^2
Mode 1 (lowest, coupled): omega^2 = 1.4701e-05 Ry^2
  energy = 0.003834 Ry = 52.17 meV
  frequency = 12.614 THz
  weight on A = 0.7186, on B = 0.2814
  radius, one quantum per cell: A 0.0968 a0, B 0.0857 a0
  turns per period at +K: A -1.000, B +1.000
  turns per period at -K: A +1.000, B -1.000
  ell at K: formula -0.4372 hbar, from motion -0.4372 hbar
  ell at -K from motion = +0.4372 hbar
  geometric anharmonic energy, at most 1.05 %
Mode 2 (A only): omega^2 = 4.1250e-05 Ry^2
  energy = 0.006423 Ry = 87.38 meV
  frequency = 21.129 THz
  weight on A = 1.0000, on B = 0.0000
  radius, one quantum per cell: A 0.0882 a0, B 0.0000 a0
  turns per period at +K: A +1.000, B +0.000
  turns per period at -K: A -1.000, B +0.000
  ell at K: formula +1.0000 hbar, from motion +1.0000 hbar
  ell at -K from motion = -1.0000 hbar
  geometric anharmonic energy, at most 1.48 %
Mode 3 (B only): omega^2 = 8.2500e-05 Ry^2
  energy = 0.009083 Ry = 123.58 meV
  frequency = 29.881 THz
  weight on A = 0.0000, on B = 1.0000
  radius, one quantum per cell: A 0.0000 a0, B 0.1049 a0
  turns per period at +K: A +0.000, B -1.000
  turns per period at -K: A +0.000, B +1.000
  ell at K: formula -1.0000 hbar, from motion -1.0000 hbar
  ell at -K from motion = +1.0000 hbar
  geometric anharmonic energy, at most 1.76 %
Mode 4 (highest, coupled): omega^2 = 1.0905e-04 Ry^2
  energy = 0.010443 Ry = 142.08 meV
  frequency = 34.355 THz
  weight on A = 0.2814, on B = 0.7186
  radius, one quantum per cell: A 0.0367 a0, B 0.0830 a0
  turns per period at +K: A -1.000, B +1.000
  turns per period at -K: A +1.000, B -1.000
  ell at K: formula +0.4372 hbar, from motion +0.4372 hbar
  ell at -K from motion = -0.4372 hbar
  geometric anharmonic energy, at most 0.03 %
gap between modes 2 and 3 = 36.20 meV
ell of branch 3, 0.05|K| from K to Gamma: -0.9906 hbar
ell of branch 3, 0.10|K| from K to Gamma: -0.9639 hbar
ell of branch 3, 0.20|K| from K to Gamma: -0.8798 hbar
all tests passed
```
